# Screening inside a metal electrode: a capacitance in series with the double layer

I treat the electrode as a half-space of free electrons at density $n$ on a fixed, uniform, neutralising background that ends abruptly at the surface. The bound electrons enter through a relative permittivity $\varepsilon_b$, and I write $\varepsilon=\varepsilon_b\varepsilon_0$.

My conventions are these.

- $e>0$ is the elementary charge, so an electron carries $-e$.
- $x\ge 0$ is the depth into the metal, with the surface at $x=0$.
- $\phi(x)$ is the electrostatic potential measured from the metal's interior, so $\phi\to0$ as $x\to\infty$. Its surface value is $\phi_s$.
- $\sigma$ is the charge of the electrode per area.
- Capacitances are differential and per area.

The electrons are degenerate, $k_BT\ll E_F$, and no charge crosses the interface.

## Problem 1. How many states sit at the Fermi level?

Find the density of states $g(E_F)$ per volume and energy, both spins included, in terms of $n$ and $E_F$.

**Solution.** In a volume $V$ there are $V/(2\pi)^3$ wavevectors per unit volume of $k$-space, each with two spin states. Filling a sphere of radius $k_F$ gives

$$n=\frac{2}{(2\pi)^3}\int_0^{k_F}4\pi k^2\,dk=\frac{k_F^3}{3\pi^2}.$$

With $E=\hbar^2k^2/2m$, the number of states per volume below energy $E$ is

$$N(E)=\frac{(2mE)^{3/2}}{3\pi^2\hbar^3}.$$

Since $N\propto E^{3/2}$, its derivative is $3N/(2E)$. At the Fermi energy $N=n$, and therefore

$$g(E_F)=\frac{3n}{2E_F},\qquad E_F=\frac{\hbar^2}{2m}(3\pi^2n)^{2/3}.$$

## Problem 2. How does the potential decay in the metal?

Assume that the local electron density depends on the local potential as it would in a uniform gas. Linearise this relation and find $\phi(x)$.

**Solution.** In equilibrium the electrochemical potential of the electrons is the same at every depth. An electron at depth $x$ has potential energy $-e\phi(x)$, so the local kinetic Fermi energy must be $E_F+e\phi(x)$. The density then follows from Problem 1:

$$n(x)=n\left(1+\frac{e\phi}{E_F}\right)^{3/2}.$$

For $|e\phi|\ll E_F$ the first-order change is

$$\delta n=\frac{3n}{2E_F}\,e\phi=g(E_F)\,e\phi .$$

The background is fixed, so the charge density is $\rho=-e\,\delta n$. Poisson's equation $\phi''=-\rho/\varepsilon$ becomes

$$\phi''=\frac{e^2g(E_F)}{\varepsilon}\,\phi .$$

I discard the growing solution because $\phi$ must vanish in the interior. What remains is

$$\phi(x)=\phi_s e^{-x/l_{TF}},\qquad l_{TF}^2=\frac{\varepsilon_b\varepsilon_0}{e^2g(E_F)} .$$

A second form shows how the length depends on density. From Problem 1, $g(E_F)=mk_F/(\pi^2\hbar^2)$. With the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$ this gives

$$l_{TF}^2=\frac{\pi\varepsilon_b a_0}{4k_F}.$$

Because $k_F\propto n^{1/3}$, the screening length scales as $n^{-1/6}$ at fixed $\varepsilon_b$.

## Problem 3. What capacitance does this decay represent?

Relate the electrode charge to the potential difference between the metal's interior and its surface.

**Solution.** I integrate the charge density over depth:

$$\sigma=\int_0^\infty\rho\,dx=-\frac{\varepsilon\phi_s}{l_{TF}^2}\int_0^\infty e^{-x/l_{TF}}dx=-\frac{\varepsilon\phi_s}{l_{TF}} .$$

The sign is as it should be: a positive surface potential attracts electrons and makes the electrode negative.

The potential drop from interior to surface is $\Delta_M=0-\phi_s=-\phi_s$. Hence

$$C_{TF}=\frac{d\sigma}{d\Delta_M}=\frac{\varepsilon_b\varepsilon_0}{l_{TF}} .$$

This equals the capacitance of a parallel-plate capacitor with permittivity $\varepsilon_b\varepsilon_0$ and plate spacing $l_{TF}$. In the limit $l_{TF}\to0$ at fixed $\varepsilon_b$, $1/C_{TF}$ vanishes and the ideal metal is recovered.

## Problem 4. How does the electrode term join the double layer?

Outside the metal lies a charge-free compact layer of thickness $d$ and relative permittivity $\varepsilon_H$. Beyond it is a 1:1 electrolyte with relative permittivity $\varepsilon_w$ and bulk number density $c$ of each ion. Find the capacitance of the whole interface near zero charge.

**Solution.** I start with the ions. Let $\psi$ be the potential measured from the bulk solution. For point ions in a mean potential, Boltzmann's distribution gives

$$\rho_{ion}=-2ec\,\sinh\frac{e\psi}{k_BT}\approx-\frac{2e^2c}{k_BT}\psi,\qquad |e\psi|\ll k_BT .$$

Poisson's equation then has the same form as in Problem 2. The potential decays into the solution over the Debye length

$$\lambda_D^2=\frac{\varepsilon_w\varepsilon_0k_BT}{2e^2c},$$

and the argument of Problem 3 gives $C_{diffuse}=\varepsilon_w\varepsilon_0/\lambda_D$.

Next I join the regions. No free charge lies in the compact layer or on its two faces, so the normal displacement is continuous. By Gauss's law it equals $\sigma$ at the metal surface, throughout the compact layer, and at the start of the diffuse layer. The three drops, taken from metal to solution, are

$$\Delta_M=\frac{\sigma l_{TF}}{\varepsilon_b\varepsilon_0},\qquad \Delta_H=\frac{\sigma d}{\varepsilon_H\varepsilon_0},\qquad \Delta_D=\frac{\sigma\lambda_D}{\varepsilon_w\varepsilon_0}.$$

Let $U$ be the potential of the metal's interior relative to the bulk solution, and $U_0$ its value at $\sigma=0$. I assume that any surface-dipole contribution does not change with charge, so it is contained in $U_0$. Then $U-U_0=\Delta_M+\Delta_H+\Delta_D$. Differentiating with respect to $\sigma$ gives

$$\boxed{\frac1C=\frac{l_{TF}}{\varepsilon_b\varepsilon_0}+\frac1{C_H}+\frac1{C_{diffuse}}},\qquad C_H=\frac{\varepsilon_H\varepsilon_0}{d}.$$

Here $C_H$ belongs to the compact layer alone. If I took an inner-layer capacitance that already included the metal's response, adding $l_{TF}/(\varepsilon_b\varepsilon_0)$ would count that response twice.

## Problem 5. What changes when the electrode is charged?

Keep the local density law of Problem 2 without linearising it. Find the electrode capacitance $C_M$ to first order in $u=e\phi_s/E_F$.

**Solution.** The full Poisson equation in the metal is

$$\phi''=\frac{en}{\varepsilon}\left[\left(1+\frac{e\phi}{E_F}\right)^{3/2}-1\right].$$

I multiply by $\phi'$ and integrate from the interior, where $\phi$ and $\phi'$ vanish, to the surface:

$$\frac12\phi'(0)^2=\frac{nE_F}{\varepsilon}f(u),\qquad f(u)=\frac25\left[(1+u)^{5/2}-1\right]-u .$$

Gauss's law gives $\sigma=\varepsilon\phi'(0)$, so

$$\sigma^2=2\varepsilon nE_F\,f(u).$$

The sign of $\sigma$ is opposite to that of $u$. Differentiating, with $C_M=-d\sigma/d\phi_s$, I obtain

$$\frac{C_M}{C_{TF}}=\frac{|f'(u)|}{\sqrt{3f(u)}},\qquad f'(u)=(1+u)^{3/2}-1 .$$

For small $u$,

$$f=\frac34u^2\left(1+\frac u6+\dots\right),\qquad f'=\frac32u\left(1+\frac u4+\dots\right).$$

The square root contributes a factor $1+u/12$ in the denominator, and $1/4-1/12=1/6$. Thus

$$C_M=C_{TF}\left(1+\frac{e\phi_s}{6E_F}+\dots\right).$$

To this order a negatively charged electrode, with $\phi_s>0$, has the larger electrode capacitance. Extra electrons raise the local density of states and shorten the screening.

## Problem 6. A model gold electrode in aqueous HClO₄

Apply the result to Au in 0.1 M aqueous HClO₄ at 293 K.

(a) Find the three series terms and the total capacitance near zero charge.
(b) Find how the answer depends on $\varepsilon_b$.
(c) Find the equivalent compact-layer thickness of the electrode term, and say what a concentration series can separate.
(d) Find the change of $C_M$ at charges of $\pm$0.1 C/m².
(e) Find the thermal drift of the electrode term.

**Solution.** I represent the metal by an assumed conduction-electron density of 6 × 10²² cm$^{-3}$, the free-electron mass and an assumed $\varepsilon_b=$ 4. For the solution I assume complete dissociation into a 1:1 electrolyte and $\varepsilon_w=$ 80. The compact layer has an assumed $\varepsilon_H=$ 6 and an assumed thickness of 0.3 nm. The capacitances below therefore belong to this model and are not measured properties of gold.

**(a) The three terms.** Problem 1 gives $E_F=$ 5.59 eV. The thermal energy is less than one hundredth of this, in line with the degeneracy premise. Problem 2 gives $l_{TF}=$ 0.117 nm, and the Debye length is 0.963 nm.

| Region | Capacitance (F/m²) | Reciprocal (m²/F) |
|---|---:|---:|
| Metal | 0.302 | 3.31 |
| Compact layer | 0.177 | 5.65 |
| Diffuse layer | 0.736 | 1.36 |
| Sum | 0.0970 | 10.3 |

With an ideal metal the first row drops out and the capacitance is 0.143 F/m². Screening in the metal lowers it to 0.0970 F/m². The metal supplies 32.1 percent of the total reciprocal capacitance. This is more than the diffuse layer supplies and less than the compact layer does.

I also check the local density law. Its semiclassical derivation requires a potential that varies slowly over $1/k_F$, which means $k_Fl_{TF}\gg1$. Here $k_Fl_{TF}=$ 1.42, so that condition is not met. I therefore keep the local law as a defining premise of the model, and the table inherits that premise.

**(b) The role of $\varepsilon_b$.** At fixed $n$, $l_{TF}\propto\sqrt{\varepsilon_b}$, so $C_{TF}=\varepsilon_b\varepsilon_0/l_{TF}$ also grows as $\sqrt{\varepsilon_b}$. Two further assumed values bracket the first:

| $\varepsilon_b$ | $l_{TF}$ (nm) | $C_{TF}$ (F/m²) | $C$ (F/m²) |
|---:|---:|---:|---:|
| 1 | 0.0586 | 0.151 | 0.0734 |
| 4 | 0.117 | 0.302 | 0.0970 |
| 9 | 0.176 | 0.453 | 0.109 |

A larger $\varepsilon_b$ lengthens the decay and still reduces the electrode's series term.

**(c) What the electrode looks like from outside.** If I assign the metal's term to the compact layer, that layer appears thicker by

$$\delta d=\frac{\varepsilon_H}{\varepsilon_b}\,l_{TF}.$$

This is 0.176 nm for the central choice of parameters, compared with a compact layer of 0.3 nm.

Changing the electrolyte concentration does not separate the two. Since $1/C_{diffuse}\propto c^{-1/2}$, the model gives a straight line when $1/C$ at zero charge is plotted against $c^{-1/2}$, with the other parameters held fixed. Its intercept is

$$\frac1{C_{TF}}+\frac1{C_H}=\text{ 8.96 m²/F}.$$

The intercept contains the metal and the compact layer as a sum, so one such line cannot determine them individually.

**(d) The charged electrode.** I solve $\sigma^2=2\varepsilon nE_Ff(u)$ on its two branches. At $\sigma=-$0.1 C/m² the root is $u=$ 0.0589, which corresponds to a surface potential of 0.329 V relative to the interior. There $C_M$ exceeds $C_{TF}$ by 0.968 percent. At $\sigma=+$0.1 C/m² it lies below $C_{TF}$ by 1.01 percent. These figures concern the metal's term; the linear diffuse-layer formula from Problem 4 is not used here.

**(e) Thermal drift.** For this part I use the compiled linear expansion coefficient of fcc Au, $\alpha=$ 14.2 ppm/K at 293 K (Kaye and Laby Online, NPL). I hold $\varepsilon_b$ and the number of conduction electrons per atom fixed. The volume grows at the relative rate $3\alpha$, so $n$ falls at that rate. With $l_{TF}\propto n^{-1/6}$,

$$\frac{d\ln(1/C_{TF})}{dT}=\frac{d\ln l_{TF}}{dT}=\left(-\frac16\right)(-3\alpha)=\frac{\alpha}{2}.$$

The electrode's series term thus grows by 7.10 ppm/K. The assumed density cancels from this relative rate, while the free-electron scaling and the two fixed quantities remain as premises.